# The bound-electron $g$ factor from the mass derivative of the energy

I set $\hbar=c=1$ and $\alpha=e^2/4\pi$. The electron has mass $m$ and charge $-e$, and $\mu_B=e/2m$. I treat the nucleus as a static, spinless source of charge $Ze$ and write $a=Z\alpha$ and $\gamma=\sqrt{1-a^2}$, with $0<a<1$. In the Dirac representation the Hamiltonian is

$$H=\boldsymbol\alpha\cdot\mathbf p+\beta m+V(r)+e\,\boldsymbol\alpha\cdot\mathbf A,\qquad \mathbf A=\tfrac12\,\mathbf B\times\mathbf r .$$

The potential energy $V$ is real, local and central, and it enters without a factor $\beta$, as the time component of a four-vector. The field $\mathbf B$ is uniform, points along $z$ and couples through the last term alone. Each vacuum-polarisation result below is therefore the part of $g$ that comes from the change of the electrostatic potential.

At $B=0$ I write a bound state as

$$\psi=\frac1r\begin{pmatrix}G(r)\,\Omega_{\kappa m_j}\\ iF(r)\,\Omega_{-\kappa m_j}\end{pmatrix},\qquad \int_0^\infty(G^2+F^2)\,dr=1,$$

with real $G$ and $F$. Here $\kappa=\mp(j+\tfrac12)$ for $j=l\pm\tfrac12$, so $j(j+1)=\kappa^2-\tfrac14$. The spherical spinors obey $(\boldsymbol\sigma\cdot\mathbf L+1)\Omega_{\kappa m_j}=-\kappa\,\Omega_{\kappa m_j}$ and $\Omega_{-\kappa m_j}=-\boldsymbol\sigma\cdot\hat{\mathbf r}\,\Omega_{\kappa m_j}$. The energy $E$ includes the rest mass, and the radial equations are

$$G'+\frac{\kappa}{r}G=(E+m-V)F,\qquad F'-\frac{\kappa}{r}F=-(E-m-V)G. \tag{1}$$

I define $g$ by the shift linear in the field, $\Delta E=g\mu_BBm_j$.

## Problem 1. The Zeeman shift as a radial integral

*Express $g$ through $G$ and $F$ for any $\kappa$.*

**Solution.** The magnetic term is $\tfrac12eB\,(\mathbf r\times\boldsymbol\alpha)_z$, which connects the upper and lower components. I write $\Omega_{-\kappa m_j}$ in terms of $\Omega_{\kappa m_j}$, and the two cross terms combine into a commutator:

$$\langle(\mathbf r\times\boldsymbol\alpha)_z\rangle=-i\,\big\langle[(\hat{\mathbf r}\times\boldsymbol\sigma)_z,\ \boldsymbol\sigma\cdot\hat{\mathbf r}]\big\rangle_\Omega\int_0^\infty rGF\,dr .$$

The subscript denotes the angular average in $\Omega_{\kappa m_j}$. The Pauli algebra gives

$$-i\,[\hat{\mathbf r}\times\boldsymbol\sigma,\ \boldsymbol\sigma\cdot\hat{\mathbf r}]=2\mathbf W,\qquad \mathbf W=(\boldsymbol\sigma\cdot\hat{\mathbf r})\,\hat{\mathbf r}-\boldsymbol\sigma .$$

Since $\mathbf W$ is a vector operator, the projection theorem within a multiplet of fixed $j$ gives $\langle W_z\rangle=m_j\langle\mathbf W\cdot\mathbf j\rangle/[j(j+1)]$. With $\mathbf j=\mathbf L+\boldsymbol\sigma/2$ and $\hat{\mathbf r}\cdot\mathbf L=0$ I find

$$\mathbf W\cdot\mathbf j=\tfrac12-\left(\boldsymbol\sigma\cdot\mathbf L+\tfrac32\right)=-(\boldsymbol\sigma\cdot\mathbf L+1),$$

whose eigenvalue is $\kappa$. The angular factor is thus $2\kappa m_j/[j(j+1)]$. Dividing the shift by $\mu_BBm_j$ leaves

$$g=\frac{2m\kappa}{j(j+1)}\int_0^\infty rGF\,dr. \tag{2}$$

## Problem 2. From the radial integral to the mass derivative

*Let $V$ be independent of $m$, and let $r(G^2+F^2)$ vanish at the origin and at infinity. Express $g$ through the energy of the level, and evaluate it for the ground state of a point nucleus.*

**Solution.** I multiply the first of equations (1) by $G$ and the second by $F$, and add them. Both $E$ and $V$ cancel:

$$\tfrac12(G^2+F^2)'+\frac{\kappa}{r}(G^2-F^2)=2mGF .$$

Next I multiply by $r$ and integrate. Integration by parts and the normalisation turn the first term into $-\tfrac12$. The integral of $G^2-F^2$ is $\langle\beta\rangle$, so

$$2m\int_0^\infty rGF\,dr=\kappa\langle\beta\rangle-\tfrac12 .$$

Because $V$ does not contain $m$, I have $\partial H/\partial m=\beta$ at $B=0$. The Hellmann–Feynman theorem for a discrete level then gives $\langle\beta\rangle=\partial E/\partial m$, and (2) becomes

$$\boxed{\,g=-\frac{\kappa}{2j(j+1)}\left(1-2\kappa\,\frac{\partial E}{\partial m}\right)} \tag{3}$$

The derivative is taken with every parameter of $V$ fixed. For $\partial E/\partial m\to1$, equation (3) reduces to the Landé factor $2\kappa/(2\kappa+1)$, which is $2$ for $s_{1/2}$ and $\tfrac23$ for $p_{1/2}$.

Equation (3) is linear in $E$. If a mass-independent addition $\delta V$ shifts the level by $\delta E$, then

$$\delta g=\frac{\kappa^2}{j(j+1)}\frac{\partial\,\delta E}{\partial m},\qquad\text{and for } ns \text{ states}\qquad \delta g=\frac43\frac{\partial\,\delta E}{\partial m}. \tag{4}$$

This holds order by order in $\delta V$. At first order I can therefore get $\delta g$ from $\delta E=\langle\delta V\rangle$ without constructing the perturbed wave function.

For $V=-a/r$ and $\kappa=-1$ I select the solutions that start as $r^\gamma$. Substitution in (1) confirms the ground state

$$G_0=Nr^\gamma e^{-amr},\qquad F_0=-\frac{1-\gamma}{a}\,G_0,\qquad E=\gamma m,$$

and normalisation fixes

$$N^2=\frac{(1+\gamma)(2am)^{2\gamma+1}}{2\,\Gamma(2\gamma+1)}. \tag{5}$$

With $\partial E/\partial m=\gamma$, equation (3) gives

$$g_D=\tfrac23(1+2\gamma). \tag{6}$$

## Problem 3. Nuclear size and vacuum polarisation at small $Z\alpha$

*Find $\delta g$ for an $ns$ state, to first order in $\delta V$ and lowest order in $a$, when the range of $\delta V$ is much shorter than the Bohr radius $1/am$. Apply the result to an extended nucleus and to the Uehling potential.*

**Solution.** Under these premises I use the Schrödinger density and replace it by its value at the origin:

$$\delta E=\frac{(am)^3}{\pi n^3}\int\delta V\,d^3r .$$

The integral does not contain $m$. Hence $\delta E\propto m^3$, and (4) gives $\delta g=4\,\delta E/m$.

*Nuclear size.* I take a spherical charge density $\rho$ of finite extent, normalised to one. The difference between its potential and that of a point charge vanishes outside the nucleus and obeys $\nabla^2\delta V=4\pi a\,[\rho-\delta^3(\mathbf r)]$. Since $\nabla^2r^2=6$, Green's theorem gives

$$\int\delta V\,d^3r=\frac16\int r^2\,\nabla^2\delta V\,d^3r=\frac{2\pi}{3}\,a\,\langle r^2\rangle ,$$

where $\langle r^2\rangle$ is the mean square charge radius. The finite-nuclear-size shifts are

$$\delta E_{\rm fns}=\frac23\,\frac{a^4m^3\langle r^2\rangle}{n^3},\qquad \delta g_{\rm fns}=\frac83\,\frac{(Z\alpha)^4m^2\langle r^2\rangle}{n^3}. \tag{7}$$

*Polarisation.* To first order in $\alpha$, the Källén–Lehmann representation of the photon propagator writes the polarisation potential of a point charge as a superposition of Yukawa potentials,

$$V_{\rm pol}(r)=-\frac{a}{r}\,\frac{\alpha}{3\pi}\int\frac{ds}{s}\,w(s)\,e^{-\sqrt s\,r}. \tag{8}$$

The spectral weight $w(s)$ is dimensionless. Each Yukawa term has the volume integral $\int d^3r\,e^{-\sqrt s\,r}/r=4\pi/s$, so

$$\delta g_{\rm pol}=-\frac{16}{3}\,\frac{\alpha}{\pi}\,\frac{a^4m^2K}{n^3},\qquad K=\int\frac{ds}{s^2}\,w(s). \tag{9}$$

The Uehling potential is (8) for a loop of leptons of mass $M$, for which

$$w(s)=\left(1+\frac{2M^2}{s}\right)\sqrt{1-\frac{4M^2}{s}},\qquad s>4M^2 .$$

With $v=\sqrt{1-4M^2/s}$ I have $w=v(3-v^2)/2$ and $ds/s^2=v\,dv/2M^2$. Then

$$K=\frac1{4M^2}\int_0^1v^2(3-v^2)\,dv=\frac1{5M^2},$$

and

$$\delta g_{\rm Ueh}=-\frac{16}{15}\,\frac{\alpha}{\pi}\,\frac{(Z\alpha)^4}{n^3}\left(\frac mM\right)^2. \tag{10}$$

The loop mass is a parameter of the potential, so I hold it fixed while differentiating. For the electron loop I set $M=m$ afterwards and obtain $-\tfrac{16}{15}(\alpha/\pi)(Z\alpha)^4/n^3$. Setting $M=m$ first would make $\delta E$ linear in $m$ and give one third of this value.

## Problem 4. Nuclear size at any $Z\alpha$

*A nucleus of fixed shape and non-negative charge density lies within the radius $R$. Relate $\delta g_{\rm fns}$ to $\delta E_{\rm fns}$ for an $ns$ state, to leading order in $R$ at fixed $a$, without expanding in $\delta V$. Evaluate the shift for a charged spherical shell.*

**Solution.** I take $mR\ll a$ and call the region $r\ll a/m$ the near zone. There $|V|\gg m$, so at leading order I drop $E$ and $m$ from (1):

$$G'-\frac Gr=-VF,\qquad F'+\frac Fr=VG. \tag{11}$$

For a fixed shape, $RV$ is a function of $y=r/R$ and $a$. Written in $y$, equations (11) contain neither $R$ nor $m$ nor $n$. The ratio $\eta=F(R)/G(R)$ of the solution regular at the origin is therefore fixed by $a$ and the shape.

Outside the nucleus $V=-a/r$, and (11) has the solutions $G=r^{\pm\gamma}$ with

$$\frac FG=\eta_\pm=\frac{\pm\gamma-1}{a}.$$

In the outer part of the near zone the state is thus

$$G=N\left(r^\gamma+bR^{2\gamma}r^{-\gamma}\right),\qquad F=N\left(\eta_+r^\gamma+\eta_-bR^{2\gamma}r^{-\gamma}\right). \tag{12}$$

Continuity of $F/G$ at $R$ gives

$$b=\frac{\eta_+-\eta}{\eta-\eta_-}. \tag{13}$$

As $R\to0$ at fixed $r$ the terms with $b$ disappear. At leading order, $N$ is then the coefficient of $r^\gamma$ in the normalised point-nucleus function $G_0$ of the same $ns$ level. Normalisation gives $N^2$ the dimension of mass to the power $2\gamma+1$, and $m$ is the single scale of the point-nucleus problem. Hence $N^2\propto m^{2\gamma+1}$ for every $n$, as (5) shows for $n=1$.

To find the energy I compare $(G,F)$ with the point-nucleus pair $(G_0,F_0)$. For $r>R$ both obey (1) with the same potential, at energies that differ by $\delta E_{\rm fns}$, so

$$(G_0F-F_0G)'=-\delta E_{\rm fns}\,(G_0G+F_0F).$$

I integrate from $R$ to infinity. The overlap integral on the right tends to one as $R\to0$, which leaves $\delta E_{\rm fns}=(G_0F-F_0G)_{r=R}$. Inserting (12) and $\eta_--\eta_+=-2\gamma/a$ gives

$$\delta E_{\rm fns}=-\frac{2\gamma b}{a}\,N^2R^{2\gamma}. \tag{14}$$

All the mass dependence sits in $N^2$. Equation (4) therefore yields, for any shape and to leading order in $R$,

$$\boxed{\,\delta g_{\rm fns}=\frac43\,(2\gamma+1)\,\frac{\delta E_{\rm fns}}{m}} \tag{15}$$

For a shell of radius $R$ the interior potential is the constant $-a/R$. The regular solution of (11) is

$$G\propto\sin ay,\qquad F\propto\cos ay-\frac{\sin ay}{ay},\qquad\text{so}\qquad \eta=\cot a-\frac1a. \tag{16}$$

For small $a$ I have $\eta\to-a/3$, $\eta_+\to-a/2$ and $\eta_-\to-2/a$, hence $b\to-a^2/12$. With $N^2\to4(am)^3/n^3$ and $\gamma\to1$, equations (14) and (15) return (7) with $\langle r^2\rangle=R^2$.

## Problem 5. A Yukawa potential of any range

*Add $\delta V=-Ce^{-\lambda r}/r$ to the field of a point nucleus, with $C$ and $\lambda$ independent of $m$ and $C>0$ for attraction. Find the $1s$ shift of $g$ to first order in $C$, without expanding in $a$.*

**Solution.** The radial density of the ground state is

$$G_0^2+F_0^2=\frac{(2am)^{2\gamma+1}}{\Gamma(2\gamma+1)}\,r^{2\gamma}e^{-2amr}.$$

The expectation value of $\delta V$ is a gamma-function integral, with the result

$$\delta E_Y=-C\,\frac{am}{\gamma}\,(1+x)^{-2\gamma},\qquad x=\frac{\lambda}{2am}.$$

The mass appears in the prefactor and in $x$, with $m\,\partial x/\partial m=-x$. Equation (4) gives

$$\delta g_Y=\frac43\,q\,\frac{\delta E_Y}{m}=-\frac{4Ca}{3\gamma}\,\frac{q}{(1+x)^{2\gamma}},\qquad q=1+\frac{2\gamma x}{1+x}. \tag{17}$$

Here $q=\partial\ln|\delta E_Y|/\partial\ln m$ rises from $1$ at long range to $2\gamma+1$ at short range, where it equals the exponent found in Problem 4.

At $\lambda=0$ the addition changes $a$ into $a+C$, and (17) indeed equals $C\,dg_D/da$. The term of $\delta V$ linear in $\lambda$ is the constant $C\lambda$. It shifts the energy by an amount independent of $m$, so $\delta g_Y$ has no term linear in $\lambda$.

By (8), the polarisation shift for a point nucleus is a superposition of these results:

$$\delta g_{\rm pol}=\frac{\alpha}{3\pi}\int\frac{ds}{s}\,w(s)\,\delta g_Y\Big|_{C=a,\ \lambda=\sqrt s}. \tag{18}$$

## Problem 6. A short-range potential around an extended nucleus

*Spread the Yukawa source over the shell of Problem 4. Find $\delta g$ for an $ns$ state to first order in $C$, when both $R$ and $1/\lambda$ are much smaller than $a/m$ and $z=\lambda R$ is arbitrary.*

**Solution.** Averaging the Yukawa potential over source points on the shell gives

$$\delta V=-C\,\frac{e^{-\lambda|r-R|}-e^{-\lambda(r+R)}}{2\lambda rR}.$$

By the premises this potential is confined to the near zone, where I know the state from (12) and (16). I write $G^2+F^2=N^2R^{2\gamma}D(y)$. Continuity of $G$ at $y=1$ fixes the interior amplitude, and

$$D(y)=\frac{(1+b)^2}{\sin^2a}\left[\sin^2ay+\left(\cos ay-\frac{\sin ay}{ay}\right)^2\right],\qquad y<1 .$$

Outside I use $\eta_+\eta_-=1$ and $1+\eta_\pm^2=2/(1\pm\gamma)$ to obtain

$$D(y)=\frac{2\,y^{2\gamma}}{1+\gamma}+4b+\frac{2b^2\,y^{-2\gamma}}{1-\gamma},\qquad y>1 .$$

The first-order energy shift is $\delta E=-CN^2R^{2\gamma}J(z)$, with

$$J(z)=\int_0^\infty D(y)\,\frac{e^{-z|y-1|}-e^{-z(y+1)}}{2zy}\,dy. \tag{19}$$

The function $J$ does not contain $m$, so again $\delta E\propto m^{2\gamma+1}$, and

$$\delta g_Y=-\frac43(2\gamma+1)\,C\,\frac{N^2R^{2\gamma}}{m}\,J(\lambda R). \tag{20}$$

The superposition (8) then gives

$$\delta g_{\rm pol}=-\frac43(2\gamma+1)\,\frac{\alpha a}{3\pi}\,\frac{N^2R^{2\gamma}}{m}\int\frac{ds}{s}\,w(s)\,J(\sqrt s\,R). \tag{21}$$

For $z\ll1$ the integral (19) is dominated by $y\sim1/z$, and $J\to2\,\Gamma(2\gamma)\,z^{-2\gamma}/(1+\gamma)$. The radius then cancels from (20), which with (5) becomes the large-$x$ limit of (17).

For $z\gg1$ the first exponential is a peak of area $2/z$ at $y=1$, and $J\to D(1)/z^2$. When the whole spectrum has $\sqrt s\,R\gg1$, equation (21) takes the contact form

$$\delta g_{\rm pol}=-\frac43(2\gamma+1)\,\frac{\alpha a}{3\pi}\,\frac{N^2R^{2\gamma-2}}{m}\,D(1)\,K. \tag{22}$$

The shifts (15), (20) and (21) all depend on $n$ through the same factor $N^2$. The combination $g_{ns}-(N_{ns}^2/N_{1s}^2)\,g_{1s}$ therefore loses, at this order, the nuclear-size term and every near-zone potential term together.

## Problem 7. Muonic and hadronic polarisation in $^{118}\mathrm{Sn}^{49+}$

*Evaluate the size and polarisation shifts for the $1s$ state, with $Z$ = 50, in the following model. The nucleus is a shell of assumed radius $R$ = 4.7 fm. The muonic loop has an assumed lepton mass $M$ = 105 MeV. The hadronic spectrum is one narrow line, $w(s)=hM_h^2\,\delta(s-M_h^2)$, with an assumed mass $M_h$ = 800 MeV and an assumed strength $h$ = 8.*

**Solution.** All shifts that follow belong to this model. The charge gives $a$ = 0.36487 and $\gamma$ = 0.93106, so (6) yields $g_D$ = 1.908079. The factor $\tfrac43(2\gamma+1)$ that converts a near-zone $\delta E/m$ into $\delta g$ is 3.816, against $4$ in Problem 3.

The near-zone premises require $mR/a$ and $m/(a\lambda)$ to be small. The first is 0.0334. The second is largest at the muonic threshold $\lambda=2M$, where it is 0.00667.

From (16) and (13) I get $\eta$ = −0.1227 and $b$ = −0.01281, and hence $D(1)$ = 0.9892. Equation (5) gives $N^2R^{2\gamma}/m$ = 6.03 × 10⁻⁵. The size shift of the level, from (14), is 2.01 eV.

For the hadronic line, (8) is a single Yukawa potential with $\lambda=M_h$ and $C=\alpha ah/3\pi$, and $K=h/M_h^2$. The arguments of $J$ start at $2MR$ = 5.00 for the muonic loop and equal $M_hR$ = 19.1 for the line. Numerical integration gives level shifts of −0.275 meV and −0.190 meV, respectively. I collect the shifts of $g$ in the table.

| Treatment | Nuclear size | Muonic loop | Hadronic line |
|---|---|---|---|
| Lowest order in $a$: (7), (10), (9) | 7.00 × 10⁻⁶ | −1.04 × 10⁻⁹ | −7.17 × 10⁻¹⁰ |
| Point nucleus: (18) | 0 | −2.77 × 10⁻⁹ | −2.11 × 10⁻⁹ |
| Shell: (15), (21) | 1.50 × 10⁻⁵ | −2.05 × 10⁻⁹ | −1.42 × 10⁻⁹ |
| Shell, contact form: (22) | – | −2.06 × 10⁻⁹ | −1.42 × 10⁻⁹ |

For both polarisation terms the shell value lies between the lowest-order value and the point-nucleus value. Spreading the nuclear charge reduces the muonic shift to 0.741 of its point-nucleus value and the hadronic shift to 0.671 of its own.

The contact form agrees with (21) to better than one per cent for both spectra. In that form the ratio of the hadronic to the muonic shift is the ratio of the moments $K$, namely $5hM^2/M_h^2$ = 0.689. The full integrals give 0.691.

Together the two polarisation terms shift $g$ by −3.47 × 10⁻⁹, whose magnitude is a fraction 2.30 × 10⁻⁴ of the size shift. Since $\delta g_{\rm fns}\propto R^{2\gamma}$, a relative decrease of the radius by 1.2 × 10⁻⁴ changes $g$ by the same amount.

## Problem 8. A Yukawa potential in $^{118}\mathrm{Sn}^{49+}$

*Let the electron and the whole nucleus interact through an additional Yukawa potential of assumed strength $C$ = 10⁻¹⁰. Find the $1s$ shift of $g$ as a function of $\lambda$, and the strength that would equal the two polarisation terms of Problem 7.*

**Solution.** The scale that separates long from short range is $2am$ = 0.373 MeV. For a point nucleus, (17) gives the following values.

| $\lambda$ (MeV) | $x$ | $q$ | $\delta g_Y$ |
|---|---|---|---|
| 0.001 | 0.00268 | 1.00 | −5.23 × 10⁻¹¹ |
| 0.1 | 0.268 | 1.39 | −4.68 × 10⁻¹¹ |
| 1 | 2.68 | 2.36 | −1.09 × 10⁻¹¹ |
| 10 | 26.8 | 2.80 | −2.99 × 10⁻¹³ |
| 100 | 268 | 2.86 | −4.45 × 10⁻¹⁵ |

For $x\ll1$ the shift stays at $-4Ca/3\gamma$, and for $x\gg1$ it falls as $\lambda^{-2\gamma}$. In the last row $\lambda R$ = 2.38 exceeds one, while $m/(a\lambda)$ = 0.0140 is small. For the shell nucleus I therefore use (20), which gives $\delta g_Y$ = −3.93 × 10⁻¹⁵, or 0.883 of the point-nucleus value. For $\lambda R\gg1$ the limit $J\to D(1)/z^2$ changes the decrease to $\lambda^{-2}$.

The shift is linear in $C$, so I obtain the matching strength by rescaling. The Yukawa potential reproduces the model's combined muonic and hadronic shift for $C$ = 6.6 × 10⁻⁹ at $\lambda$ = 0.001 MeV, from (17), and for $C$ = 8.8 × 10⁻⁵ at $\lambda$ = 100 MeV, from (20).